# Sondheimer Cancellation: the Nernst Signal as the Slope of the Hall Angle

A temperature gradient along a conductor in a magnetic field produces a transverse voltage, the Nernst signal. For a single isotropic band of electrons this voltage is the sum of two contributions, which cancel exactly if the field turns electrons of all energies through the same angle. What survives measures how differently the magnetic field turns hot and cold electrons:

$$N=\frac{\pi^2}{3}\,\frac{k_B^2T}{e}\,\left.\frac{d\varphi}{d\varepsilon}\right|_{\varepsilon=\mu}. \tag{1}$$

Here $\varphi(\varepsilon)$ is the Hall angle of carriers at energy $\varepsilon$, and $\mu$ is the chemical potential. Equation (1) is the leading order at low temperature. For one parabolic band with scattering time $\tau\propto\varepsilon^r$, it gives a signal proportional to $r$, which vanishes when $\tau$ is constant.

Constant $\tau$ is not sufficient in general. In a single isotropic band it ensures the cancellation if the cyclotron mass is also independent of energy. A cyclotron mass that varies with energy, or the presence of both electrons and holes, can leave a finite signal, as shown below.

## The model and its signs

Electrons have charge $-e$, with $e>0$. They occupy an isotropic three-dimensional band $\varepsilon(k)$ whose velocity $\mathbf v$ is parallel to $\mathbf k$. The magnetic field $B>0$ points along $+z$; electric fields and temperature gradients lie in the $xy$ plane. Scattering is elastic and relaxes the velocity in a time $\tau(\varepsilon)$, so each energy shell responds on its own. Phonons stay in equilibrium, which excludes phonon drag, and Landau quantization is neglected.

The electrochemical field is $\mathbf E=\mathbf E_{\rm el}+\nabla\mu/e$, where $\mathbf E_{\rm el}$ is the electrostatic field. A voltmeter responds to $\mathbf E$. With no electric current and no transverse temperature gradient, define

$$N=\frac{E_y}{-\partial_xT},\qquad S=\frac{E_x}{\partial_xT}.$$

Write the distribution as $f+g$, where $f$ is the local Fermi function and $g$ is linear in the driving fields. The spatial variation of $f$ gives

$$\mathbf v\cdot\nabla f=\left(-\frac{\partial f}{\partial\varepsilon}\right)\mathbf v\cdot\left[\nabla\mu+\frac{\varepsilon-\mu}{T}\nabla T\right].$$

The electric force $-e\mathbf E_{\rm el}$ acting on $f$ adds $(-\partial f/\partial\varepsilon)\,e\mathbf v\cdot\mathbf E_{\rm el}$. The magnetic force does not act on $f$, because it is perpendicular to $\mathbf v$ and leaves the energy unchanged. The stationary Boltzmann equation is therefore

$$\frac g\tau+\dot{\mathbf k}\cdot\nabla_kg=-\left(-\frac{\partial f}{\partial\varepsilon}\right)e\,\mathbf v\cdot\mathbf F,\qquad
\mathbf F=\mathbf E+\frac{\varepsilon-\mu}{eT}\nabla T. \tag{2}$$

Here $\dot{\mathbf k}$ is the magnetic motion alone. A temperature gradient thus acts as an electric field that has opposite signs above and below $\mu$.

## How a shell turns its current

The orbit obeys $\hbar\dot{\mathbf k}=-e\mathbf v\times\mathbf B$, with $\mathbf v\times\mathbf B=B(v_y,-v_x,0)$. Since $\mathbf v=(v/k)\mathbf k$,

$$\dot k_x=-\omega_ck_y,\qquad \dot k_y=\omega_ck_x,\qquad \omega_c=\frac{eBv}{\hbar k}.$$

Electrons rotate counterclockwise, and $\hbar k/v$ is their cyclotron mass. It is convenient to combine plane vectors into complex numbers, $v_+=v_x+iv_y$ and similarly for $F_+$, $E_+$ and $J_+$. Then $\dot v_+=i\omega_cv_+$, while $\mathbf v\cdot\mathbf F=\mathrm{Re}(v_+^*F_+)$.

Along the orbit $v_+^*$ changes at the rate $-i\omega_cv_+^*$. The left side of (2) therefore multiplies a term proportional to $v_+^*$ by $1/\tau-i\omega_c$. Dividing by this factor solves the equation:

$$g=-\left(-\frac{\partial f}{\partial\varepsilon}\right)e\,\mathrm{Re}\left[v_+^*\frac{\tau F_+}{1-i\omega_c\tau}\right].$$

The current is the sum of $-e\,v_+g$ over states. For any complex $Z$ independent of direction,

$$\langle v_+\mathrm{Re}(v_+^*Z)\rangle=\tfrac12\langle|v_+|^2\rangle Z+\tfrac12\langle v_+^2\rangle Z^*=\frac{v^2}{3}Z.$$

The average of $v_+^2$ over directions is zero, and $\langle v_x^2+v_y^2\rangle=2v^2/3$. With $D(\varepsilon)$ the density of states per volume, including spin,

$$J_+=\int d\varepsilon\left(-\frac{\partial f}{\partial\varepsilon}\right)s(\varepsilon)F_+,\qquad
s=\frac{e^2Dv^2\tau}{3}\,\frac1{1-i\omega_c\tau}. \tag{3}$$

This complex number contains the conductivity tensor of the shell: $s=\sigma_{xx}+i\sigma_{yx}=|s|e^{i\varphi}$. Its phase is the angle from field to current,

$$\tan\varphi=\frac{\sigma_{yx}}{\sigma_{xx}}=\omega_c\tau .$$

## Two terms that can cancel

Define the thermal averages

$$K_n=\int d\varepsilon\left(-\frac{\partial f}{\partial\varepsilon}\right)s(\varepsilon)(\varepsilon-\mu)^n.$$

Inserting $\mathbf F$ from (2) into (3) gives $J_+=K_0E_++K_1(\nabla T)_+/(eT)$. For a gradient along $x$ and zero current, $E_+=-(K_1/K_0)\,\partial_xT/(eT)$. Hence

$$N=\frac1{eT}\,\mathrm{Im}\frac{K_1}{K_0},\qquad S=-\frac1{eT}\,\mathrm{Re}\frac{K_1}{K_0}. \tag{4}$$

These coefficients respect Onsager reciprocity. Heat carried relative to $\mu$ under an electric field has the coefficient $-K_1/e$, because each electron carries charge $-e$ and heat $\varepsilon-\mu$. The electric current driven by $-\nabla T$ has the coefficient $-K_1/(eT)$, smaller by the factor $T$. Onsager's relation also transposes the tensor and reverses $B$. In this notation each operation is a complex conjugation, so together they restore $K_1$.

Multiplying numerator and denominator in (4) by $K_0^*$ separates the Nernst signal into two terms:

$$N=\frac{\mathrm{Im}K_1\,\mathrm{Re}K_0-\mathrm{Re}K_1\,\mathrm{Im}K_0}{eT|K_0|^2}. \tag{5}$$

The first term comes from the transverse current driven directly by the temperature gradient. The second comes from the longitudinal thermoelectric response, turned sideways by the Hall effect. If $\varphi$ is the same at all energies, $K_0$ and $K_1$ both carry the phase $e^{i\varphi}$. Their ratio is real, and the two terms cancel.

For numbers, take a model parabolic band with mass $0.2\,m_e$, $\mu=100$ meV, $T=20$ K, $\tau(\mu)=0.2$ ps and $B=1$ T. Then $\omega_c\tau=0.1759$ at $\mu$, and the Hall angle there is $9.98^\circ$. For constant $\tau$ the two terms are $+1.250$ and $-1.250\ \mu$V/K. Each is individually sizeable, and their sum is zero.

## Hot and cold currents

The cancellation can be seen in the currents themselves. Let the temperature fall along $+x$, with $\partial_xT=-G$ and $G>0$. First keep the sides short-circuited, so that $E_y=0$, and choose $E_x$ so that $J_x=0$. The drive on a shell is

$$F_x=E_x-\frac{(\varepsilon-\mu)G}{eT}.$$

It changes sign at an energy $\varepsilon_0$. Electrons above $\varepsilon_0$, called hot here, drift toward the cold end and carry a current $-I$ along $x$. Those below, called cold, carry $+I$. Zero total current forces the two magnitudes to be equal.

Each shell also carries a transverse current equal to $\tan\varphi$ times its longitudinal current. Let $t_{\rm hot}$ and $t_{\rm cold}$ be the means of $\tan\varphi$ over the two flows, weighted by their longitudinal currents. The total transverse current is

$$J_y=-I\,t_{\rm hot}+I\,t_{\rm cold}=-I(t_{\rm hot}-t_{\rm cold}).$$

Now open the transverse circuit while keeping $J_x=0$. An added field $\delta E_+$ must supply the current $+iI(t_{\rm hot}-t_{\rm cold})$, so that $\delta E_+=iI(t_{\rm hot}-t_{\rm cold})/K_0$. The original $E_y$ was zero. The imaginary part therefore gives the whole transverse field, with $\rho_{xx}=\mathrm{Re}(1/K_0)$:

$$N=\rho_{xx}\frac IG\,(t_{\rm hot}-t_{\rm cold}). \tag{6}$$

This relation needs no low-temperature expansion. Opposite longitudinal flows of equal size produce opposite transverse flows of equal size if the field turns them equally. The magnetic deflection of each group remains; what vanishes is the difference between them.

Suppose instead that $\tau\propto\varepsilon^{3/2}$, with the same $\tau(\mu)$. The mean tangents in the model become $0.18787$ for hot electrons and $0.16625$ for cold ones, while $\rho_{xx}I/G=57.93\ \mu$V/K. Equation (6) gives

$$N=57.93\times(0.18787-0.16625)\ \mu\text{V/K}=1.25\ \mu\text{V/K}.$$

The size of the prefactor can also be derived. At low temperature, and to leading order, $\sigma_{xx}$ may be taken at $\mu$ and $\varepsilon_0$ replaced by $\mu$. With $x=(\varepsilon-\mu)/(k_BT)$,

$$\rho_{xx}\frac IG\simeq\frac{k_B}{e}\,\rho_{xx}\sigma_{xx}\int_0^\infty x\left(-\frac{df}{dx}\right)dx
=\frac{k_B}{e}\,\frac{\ln2}{1+\omega_c^2\tau^2}.$$

The integral equals $\int_0^\infty f\,dx=\ln2$ after integration by parts. The other factor is $\rho_{xx}\sigma_{xx}=\sigma_{xx}^2/|s|^2=\cos^2\varphi$. Since $k_B/e=86.17\ \mu$V/K, the estimate is $57.9\ \mu$V/K for any $r$ at this Hall angle.

## From a difference to a derivative

At low temperature hot and cold electrons are close in energy, so their difference becomes a slope. For a smooth function $h$, the Sommerfeld expansion reads

$$\int d\varepsilon\left(-\frac{\partial f}{\partial\varepsilon}\right)h(\varepsilon)
=h(\mu)+\frac{\pi^2}{6}(k_BT)^2h''(\mu)+\dots$$

For $K_0$, take $h=s$; the leading result is $s(\mu)$. For $K_1$, take $h=s(\varepsilon-\mu)$. This vanishes at $\mu$, and its second derivative there is $2\,ds/d\varepsilon$. Therefore

$$\frac{K_1}{K_0}\simeq\frac{\pi^2}{3}(k_BT)^2\frac1s\frac{ds}{d\varepsilon}
=\frac{\pi^2}{3}(k_BT)^2\left[\frac{d\ln|s|}{d\varepsilon}+i\frac{d\varphi}{d\varepsilon}\right]. \tag{7}$$

The last step uses $\ln s=\ln|s|+i\varphi$. The imaginary part, inserted into (4), is equation (1). The real part gives the thermopower,

$$S\simeq-\frac{\pi^2}{3}\frac{k_B^2T}{e}\frac{d\ln|s|}{d\varepsilon}.$$

The thermopower follows the magnitude of the response and the Nernst signal follows its phase. This is why constant $\tau$ removes one and leaves the other. For a parabolic band $Dv^2\propto\varepsilon^{3/2}$, so with constant $\tau$ the slope $d\ln|s|/d\varepsilon$ is $3/(2\mu)$. In the model $S=-7.33\ \mu$V/K while $N=0$.

The expansion requires $s(\varepsilon)$ to vary little over a few $k_BT$. Here $k_BT/\mu=0.0172$. Landau quantization would add to $s$ a part oscillating with period $\hbar\omega_c$ in energy. Thermal averaging suppresses it as $e^{-X}$, apart from powers of $X$, where $X=2\pi^2k_BT/(\hbar\omega_c)$. This follows because the Fourier transform of $-df/dx$ at frequency $a$ is $\pi a/\sinh(\pi a)$, with $a=2\pi k_BT/(\hbar\omega_c)$. At 1 T, $X=58.8$, so neglecting the oscillation is consistent.

## The scattering exponent sets the sign

In a parabolic band the cyclotron mass $\hbar k/v=m$ is constant. With $\tau\propto\varepsilon^r$, $\tan\varphi=\omega_c\tau$ is also proportional to $\varepsilon^r$. Differentiating the arctangent gives

$$\frac{d\varphi}{d\varepsilon}=\frac1{1+\tan^2\varphi}\frac{d\tan\varphi}{d\varepsilon}
=\frac r\varepsilon\,\frac{\omega_c\tau}{1+\omega_c^2\tau^2},$$

and hence, at leading order,

$$N=\frac{\pi^2}{3}\,\frac{k_B}{e}\,\frac{k_BT}{\mu}\,
\frac{r\,\omega_c\tau}{1+\omega_c^2\tau^2}. \tag{8}$$

If $r>0$, hot electrons live longer between collisions and turn through a larger angle, so $N$ is positive. If $r<0$, cold electrons turn more and the sign reverses. Reversing $B$ reverses $\varphi$ and $N$ at fixed $r$.

Two mechanisms illustrate the signs. Short-range scatterers give a rate proportional to the density of final states, which grows as $\varepsilon^{1/2}$, so $r=-1/2$. For ionized impurities, $r=3/2$ is a model exponent that treats the Coulomb logarithm as constant; in a degenerate band, screening makes the actual exponent smaller.

The common prefactor in the example is

$$\frac{\pi^2}{3}\frac{k_B}{e}\frac{k_BT}{\mu}=4.886\ \mu\text{V/K}.$$

For $r=3/2$,

$$N=4.886\times1.5\times\frac{0.1759}{1+0.1759^2}\ \mu\text{V/K}=1.25\ \mu\text{V/K},$$

or about $0.0145\,k_B/e$. For $r=-1/2$ the same arithmetic gives $-0.417\ \mu$V/K. The cancelling terms of (5) show how the sign arises:

- For $r=-1/2$ they are $+0.442$ and $-0.859\ \mu$V/K.
- For $r=3/2$ they are $+3.684$ and $-2.432\ \mu$V/K.

The Hall angle at $\mu$ is the same in both cases. Its value there does not determine the Nernst signal; its slope does.

The full thermal average for $r=3/2$ is $1.2526\ \mu$V/K, against $1.2504\ \mu$V/K from (8). The difference is $0.2\%$ of the latter. Halving the temperature reduces this relative difference by a factor of 3.98, as expected for a correction of order $(k_BT/\mu)^2$.

## Angle or tangent

In weak field $\varphi\simeq\tan\varphi$, and the slope of either may be used. At larger field the distinction matters, because the slope of the tangent is $1+\omega_c^2\tau^2$ times that of the angle.

At fixed $r\neq0$, the magnitude in (8) is largest at $\omega_c\tau=1$, where $\omega_c\tau/(1+\omega_c^2\tau^2)$ reaches its maximum of $1/2$. Beyond this field the angles of all shells approach $90^\circ$, so their differences shrink.

The example reaches this point at 5.69 T. For $r=3/2$, the slope of the angle gives $3.66\ \mu$V/K and the full average gives $3.64\ \mu$V/K. The slope of the tangent gives $7.33\ \mu$V/K, twice the correct leading-order value. At this field $X=58.8/5.69\simeq10$, so thermal smearing still suppresses quantum oscillations strongly.

## The sign rule at any temperature

Equation (8) is limited to low temperature, but its sign and its zero are more general. By (4), the sign of $N$ is that of $\mathrm{Im}(K_1K_0^*)$. Let $w(\varepsilon)=-\partial f/\partial\varepsilon$, and mark quantities at a second energy $\varepsilon'$ by a prime. Then

$$\mathrm{Im}(K_1K_0^*)=\iint d\varepsilon\,d\varepsilon'\,ww'|s||s'|(\varepsilon-\mu)\sin(\varphi-\varphi').$$

Exchanging the names of the two energies reverses the sine and replaces $\varepsilon-\mu$ by $\varepsilon'-\mu$. Averaging the two forms removes $\mu$:

$$\mathrm{Im}(K_1K_0^*)=\frac12\iint d\varepsilon\,d\varepsilon'\,ww'|s||s'|(\varepsilon-\varepsilon')\sin(\varphi-\varphi'). \tag{9}$$

For one parabolic electron band, $\varphi=\arctan(\omega_c\tau)$ lies between 0 and $\pi/2$. The sine then has the sign of $\varphi-\varphi'$. If $r>0$, $\varphi$ rises with energy and the integrand is nowhere negative. If $r<0$, it is nowhere positive. If $r=0$, it vanishes.

Thus, within this semiclassical model, $N$ has the sign of $r$ at every temperature and field for which the integrals exist. Degeneracy is needed for the derivative formula, but not for the cancellation.

The classical, weak-field limit shows the same factor $r$ explicitly. Put $y=\varepsilon/(k_BT)$, $\tau=\tau_Ty^r$, $b=\omega_c\tau_T$ and $a=5/2+r$. The thermal weight is proportional to $e^{-y}$, and to first order in $b$ the response is $s\propto y^{3/2+r}(1+iby^r)$. The integrals are gamma functions:

$$\frac{K_1}{K_0}=k_BT\,\frac{\Gamma(a+1)+ib\,\Gamma(a+r+1)}{\Gamma(a)+ib\,\Gamma(a+r)}-\mu.$$

The real term $-\mu$ does not affect $N$. Expanding the ratio to first order in $b$ and using $\Gamma(p+1)=p\Gamma(p)$,

$$N=\frac{k_B}{e}\,b\,\frac{\Gamma(a+r)}{\Gamma(a)}\big[(a+r)-a\big]
=\frac{k_B}{e}\,r\,\omega_c\tau_T\,\frac{\Gamma(5/2+2r)}{\Gamma(5/2+r)}. \tag{10}$$

This form requires $r>-5/4$. Its coefficient $N/(\omega_c\tau_T)$ is $-38.2\ \mu$V/K for $r=-1/2$ and $1128\ \mu$V/K for $r=3/2$.

The second coefficient is large because energetic electrons dominate: the integrand for $N$ is proportional to $y^{9/2}(y-4)e^{-y}$, which peaks at $y\simeq6.9$. There $\tau$ is about 18 times $\tau_T$, so the weak-field condition is much stricter than $\omega_c\tau_T\ll1$. At $\omega_c\tau_T=0.01$, equation (10) already overestimates the signal by about 5%.

## When constant scattering time is not enough

For a general isotropic electron band, $\tan\varphi=eB\tau v/(\hbar k)$. The exponent $r$ in (8) is therefore replaced by

$$\frac{d\ln\tau}{d\ln\varepsilon}-\frac{d\ln(\hbar k/v)}{d\ln\varepsilon},$$

evaluated at $\mu$, with energy measured from the band edge. In a linear band $v$ is constant and $k\propto\varepsilon$, so the cyclotron mass grows as $\varepsilon$ and the effective exponent is $r-1$. Constant $\tau$ then gives a negative signal, because hot electrons orbit more slowly. With the same $\omega_c\tau$ and $\mu$ as above, $N=-0.83\ \mu$V/K. The cancellation returns at $r=1$.

A single parabolic hole band keeps the sign of $r$. Near the band top $\varepsilon_t$, velocity and wave vector are antiparallel, so the rotation reverses and $\tan\varphi=-|\omega_c|\tau$. If $\tau\propto(\varepsilon_t-\varepsilon)^r$, then

$$\frac{d\tan\varphi}{d\varepsilon}=\frac{r|\omega_c|\tau}{\varepsilon_t-\varepsilon}.$$

The reversed rotation and the reversed energy scale compensate. For $r=3/2$ the model again gives $1.25\ \mu$V/K.

With electrons and holes together, the cancellation fails even if both masses and scattering times are constant. Take an electron pocket starting at $\varepsilon=0$ and an equal hole pocket ending at $\varepsilon=2\mu$. Let $b=|\omega_c|\tau$ be the same constant in both. Up to a common factor,

$$s\propto\frac{\varepsilon^{3/2}}{1-ib}+\frac{(2\mu-\varepsilon)^{3/2}}{1+ib},\qquad
\tan\varphi=b\,\frac{\varepsilon^{3/2}-(2\mu-\varepsilon)^{3/2}}{\varepsilon^{3/2}+(2\mu-\varepsilon)^{3/2}}.$$

At $\varepsilon=\mu$ the two pockets balance and the Hall angle is zero. Its slope is not: the numerator has derivative $3\mu^{1/2}$ and the denominator equals $2\mu^{3/2}$, so $d\varphi/d\varepsilon=3b/(2\mu)$. Equation (1) gives

$$N=\frac{\pi^2}{3}\frac{k_B}{e}\frac{k_BT}{\mu}\,\frac32\,b. \tag{11}$$

States at higher energy respond more like electrons and those at lower energy more like holes, and these turn in opposite directions. The full average gives $1.29\ \mu$V/K at $b=0.176$ and $7.33\ \mu$V/K at $b=1$, growing in proportion to $b$, without the maximum and decline of (8).

Equation (11) assumes that recombination keeps one chemical potential for both pockets. It also assumes that the two pockets have equal carrier densities, masses and scattering times, so that the Hall angle at $\mu$ is zero.

A finite Nernst signal therefore does not by itself establish that $\tau$ depends on energy. For isotropic bands, equation (1) asks how the total Hall angle varies, whether through scattering, cyclotron mass or the balance of carriers. If inelastic scattering couples the energy shells, or if phonons are dragged along, the starting equation (2) must be changed before this interpretation can be used.

For the degenerate examples, the numerical check follows the orbits directly, averages the resulting tensors and solves for the open-circuit field. The hot and cold tangents, the scaling with temperature, the sign rule and the classical limit are computed from the shell conductivity (3), which is itself compared with the orbits.

## Output of the numerical check

Results of the run:

```
INPUT AND SCALES
band mass = 0.2 m_e
chemical potential = 100 meV
temperature = 20 K
lifetime at mu = 0.2 ps
magnetic field = 1 T
kB T = 1.7235 meV
kB T / mu = 0.01723
kB/e = 86.173 uV/K
omega_c tau at mu = 0.17588
Hall angle at mu = 9.975 deg
2 pi^2 kB T/(hbar omega_c) = 58.8
(pi^2/3)(kB/e)(kB T/mu) = 4.8860 uV/K
PARABOLIC BAND, ORBITS + THERMAL AVERAGE
r = -0.5: thermoelectric term = +0.4421 uV/K
  turned-thermopower term = -0.8585 uV/K
  N = -0.4164 uV/K
  N, degenerate formula = -0.4168 uV/K
  thermopower S = -4.9594 uV/K
  Hall tangent hot, cold = 0.17232, 0.17951
  rho_xx I = 57.9146 uV/K
r = +0.0: thermoelectric term = +1.2497 uV/K
  turned-thermopower term = -1.2497 uV/K
  N = +0.0000 uV/K
  N, degenerate formula = +0.0000 uV/K
  thermopower S = -7.3251 uV/K
  Hall tangent hot, cold = 0.17588, 0.17588
  rho_xx I = 57.9159 uV/K
r = +1.5: thermoelectric term = +3.6842 uV/K
  turned-thermopower term = -2.4316 uV/K
  N = +1.2526 uV/K
  N, degenerate formula = +1.2504 uV/K
  thermopower S = -14.4122 uV/K
  Hall tangent hot, cold = 0.18787, 0.16625
  rho_xx I = 57.9330 uV/K
error ratio on halving T, r=1.5 = 3.981
OMEGA_C TAU = 1, r = 1.5
field needed = 5.686 T
N, full = 3.6423 uV/K
N, slope of angle = 3.6645 uV/K
N, slope of tangent = 7.3290 uV/K
OTHER BANDS, SAME omega_c tau AT mu
linear band, r = 0: N = -0.8309 uV/K
linear band, r = 1: N = +0.0000 uV/K
hole band, r = 1.5: N = +1.2526 uV/K
semimetal, r=0, omega_c tau=0.176: N = +1.2883 uV/K
semimetal, r=0, omega_c tau=1.000: N = +7.3251 uV/K
ANY TEMPERATURE AND FIELD
cases with sign N = sign r: 90
classical, r=-0.5: N/(omega_c tau_T) = -38.18 uV/K
classical, r=+1.5: N/(omega_c tau_T) = +1127.64 uV/K
verified
```
